# Margin comments on the Hart–Mortlock effective diffusivity

**The lines annotated.** For fast paths parallel to the flux, in regime A,

$$D_{\rm eff}=\tau D_b+(1-\tau)D,\qquad \tau=\frac{s\,g}{1-g+s\,g},$$

with $g=q\delta/d$ for boundaries and $g=\pi a^2\rho$ for dislocations. The boundary and grain contributions are equal at the temperature $T^*$ where $s\,g\,D_b=(1-g)D$.

**Conventions.** The flux runs along $x$. The solute concentration is $c$ in the grains and $c_b=s\,c$ in the boundaries, each per unit volume of its own region. The diffusivities are $D$ and $D_b$, and $g$ is the volume fraction of boundary. The premises throughout are that $D$, $D_b$ and $s$ do not depend on concentration, that $g$ is the same at every $x$, that the grains do not grow, and that no field acts on the solute.

## Beside "$g=q\delta/d$": where $q$ comes from

**Problem 1.** Columns stand parallel to $x$. Their cross-sections are equal squares or equal regular hexagons that tile the plane, with inscribed circles of diameter $d$. The tile edges are the mid-lines of boundaries of thickness $\delta$. Find $g$ and $q$. Find $g$ also for parallel slabs and for dislocations.

**Solution.** Each column owns half the thickness of every boundary around it. Moving all its edges inward by $\delta/2$ leaves a polygon of the same shape, whose inscribed diameter is $d-\delta$. The grain therefore fills the fraction $(1-\delta/d)^2$ of the area, and

$$g=1-\left(1-\frac{\delta}{d}\right)^2=\frac{2\delta}{d}-\frac{\delta^2}{d^2}.$$

To first order in $\delta/d$ this is $q\delta/d$ with $q=2$. A circular column of outer diameter $d$ with a shell of thickness $\delta/2$ gives the same $g$, which Problem 4 uses.

Parallel slabs repeated with period $d$ have one boundary per period, so $g=\delta/d$ and $q=1$. For $\rho$ dislocations per unit area, parallel to $x$, with pipes of radius $a$ that do not overlap, $g=\pi a^2\rho$. In that case $D_b$ and $s$ belong to the pipe.

## Beside "$1-g+sg$": why there is a denominator

**Problem 2.** Let grain and boundary be in local equilibrium at each $x$, so that $c$ is uniform across a grain. Derive $D_{\rm eff}$ for the mean concentration $C$. Explain what the numerator alone would describe.

**Solution.** The two regions conduct side by side. The mean flux is

$$J=-(1-g)D\frac{\partial c}{\partial x}-g\,D_b\frac{\partial (sc)}{\partial x}=-\big[(1-g)D+s\,g\,D_b\big]\frac{\partial c}{\partial x}.$$

The mean concentration counts the atoms of both regions:

$$C=(1-g)c+g\,s\,c=(1-g+s\,g)\,c.$$

Conservation reads $\partial C/\partial t=-\partial J/\partial x$. The diffusivity that governs spreading must therefore multiply $\partial C/\partial x$, not $\partial c/\partial x$:

$$D_{\rm eff}=\frac{(1-g)D+s\,g\,D_b}{1-g+s\,g}=\tau D_b+(1-\tau)D .$$

The fraction of solute atoms that sit in boundaries is $g\,s\,c/C=\tau$.

The bracket in $J$ is a permeability. It gives the steady flux between faces whose grain concentrations $c$ are held fixed. It grows without bound as $s\to\infty$, whereas $D_{\rm eff}\to D_b$. Segregation supplies more atoms to the fast path, but it does not make any atom faster than $D_b$.

## Beside "time fraction": what the mean square shows

**Problem 3.** An atom enters boundaries at rate $\alpha$ and leaves them at rate $\beta$. It starts in equilibrium between the two regions. Find its mean-square displacement along $x$ and the excess kurtosis $\langle x^4\rangle/\langle x^2\rangle^2-3$.

**Solution.** In equilibrium the probability of being in a boundary is $\tau=\alpha/(\alpha+\beta)$ at every instant. The time $t_b$ spent in boundaries up to time $t$ thus has the mean $\langle t_b\rangle=\tau t$.

For a given $t_b$, the displacement is a sum of independent Gaussian steps with total variance $v=2D_bt_b+2D(t-t_b)$. Averaging over $t_b$ gives

$$\langle x^2\rangle=\langle v\rangle=2\big[\tau D_b+(1-\tau)D\big]t=2D_{\rm eff}t .$$

This holds at every $t$, even before the atom has had time to change region. A linear mean square with slope $2D_{\rm eff}$ is therefore no proof of regime A.

The shape of the distribution carries that information. A Gaussian of variance $v$ has fourth moment $3v^2$, so

$$\frac{\langle x^4\rangle}{\langle x^2\rangle^2}-3=\frac{3(D_b-D)^2\,{\rm Var}(t_b)}{(D_{\rm eff}t)^2}.$$

With $K=\alpha+\beta$, the occupation of the boundary has the correlation $\tau(1-\tau)e^{-K|t'-t''|}$. Integrating it over both times gives

$${\rm Var}(t_b)=2\tau(1-\tau)\left[\frac{t}{K}-\frac{1-e^{-Kt}}{K^2}\right].$$

For $Kt\gg1$ the variance grows as $t$, and the excess kurtosis falls as $1/t$. A single Gaussian emerges once the atom has changed region many times.

## Beside "regime A": which diffusion length must exceed the grain

**Problem 4.** Replace a column and its half-boundaries by a circular cell of outer diameter $d$ with no flux through its rim. The grain has radius $r_0=(d-\delta)/2$, and the concentration is uniform across the thin boundary shell. Take $D_b>D$. Find the decay rate $\lambda$ of a profile that varies along $x$ as $f(x)$ with $f''=-k^2f$, up to the first correction for finite lateral diffusion.

**Solution.** In the grain, try $c=J_0(\mu r)\,f(x)\,e^{-\lambda t}$. The diffusion equation requires

$$\lambda=D(k^2+\mu^2).$$

The boundary, of cross-section $A_b$, gains solute along $x$ and from the grain:

$$A_b\,s\,\frac{\partial c}{\partial t}=A_b\,s\,D_b\frac{\partial^2c}{\partial x^2}-2\pi r_0D\frac{\partial c}{\partial r}\qquad\text{at } r=r_0 .$$

Insert the trial form and divide by $\pi r_0^2D$. Since $sA_b/(\pi r_0^2)=sg/(1-g)=\tau/(1-\tau)$,

$$\frac{\tau}{1-\tau}\left[\left(\frac{D_b}{D}-1\right)k^2-\mu^2\right]=\frac{2\mu}{r_0}\,\frac{J_1(\mu r_0)}{J_0(\mu r_0)} .$$

For small $\mu r_0$ the right side is $\mu^2(1+\mu^2r_0^2/8+\dots)$. Multiplying by $1-\tau$ and collecting terms gives

$$\mu^2=\mu_0^2(1-\varepsilon),\qquad \mu_0^2=\tau\left(\frac{D_b}{D}-1\right)k^2,\qquad \varepsilon=\frac{(1-\tau)\,\mu_0^2r_0^2}{8},$$

to first order in $\varepsilon$. Because $D+\tau(D_b-D)=D_{\rm eff}$, the decay rate is

$$\lambda=D_{\rm eff}k^2-\varepsilon\,(D_{\rm eff}-D)\,k^2 .$$

The leading term is the Hart–Mortlock result, now obtained without assuming a uniform $c$ across the grain. The correction slows the decay, because the grain interior lags behind its rim.

To turn this into a condition on time, take the profile that has decayed by a factor $e$ at time $t$. To leading order it has $k^2=1/(D_{\rm eff}t)$, so

$$\varepsilon=(1-\tau)\left(1-\frac{D}{D_{\rm eff}}\right)\frac{r_0^2}{8Dt}<\frac{r_0^2}{8Dt}.$$

It is thus sufficient that $8Dt\gg r_0^2$. The length to compare with the grain is $\sqrt{Dt}$, built with the slow grain diffusivity. The longer $\sqrt{D_{\rm eff}t}$ does not replace it, since exchange between rim and centre runs through the grain.

## Beside "the plot bends at $T^*$": the sign inside the logarithm

**Problem 5.** Let $D=D_0e^{-Q/k_BT}$, $D_b=D_{b0}e^{-Q_b/k_BT}$ and $s=s_0e^{E_s/k_BT}$, with $Q>Q_b$ and $E_s\ge0$. Find $T^*$ and the condition for its existence. Show that the plot of $\ln D_{\rm eff}$ against $1/T$ bends upward there.

**Solution.** Let $w=\tau D_b/D_{\rm eff}$ be the share of the flux carried by boundaries. Then

$$\frac{w}{1-w}=\frac{s\,g\,D_b}{(1-g)D}=\frac1\Lambda\,e^{(Q-Q_b+E_s)/k_BT},\qquad \Lambda=\frac{(1-g)D_0}{s_0\,g\,D_{b0}} .$$

Setting this ratio to 1 gives

$$T^*=\frac{Q-Q_b+E_s}{k_B\ln\Lambda}.$$

For constant $s$ and $g\ll1$ it reduces to $T^*=(Q-Q_b)/\big(k_B\ln[D_0/(s\,g\,D_{b0})]\big)$. For energies per mole, $R$ replaces $k_B$.

The ratio falls steadily from infinity at $T\to0$ to $1/\Lambda$ at $T\to\infty$. It passes through 1 if and only if $\Lambda>1$. For $\Lambda\le1$ boundaries carry more than half the flux at every finite temperature, and there is no crossover. Taking the magnitude of the logarithm would then produce a $T^*$ that does not exist.

For the bend, write $y=1/k_BT$ and differentiate $\ln D_{\rm eff}$, the logarithm of a numerator minus that of a denominator, each a sum of two terms. The apparent activation energy is

$$Q_{\rm app}=-\frac{d\ln D_{\rm eff}}{dy}=w(Q_b-E_s)+(1-w)Q+\tau E_s ,$$

and the curvature is

$$\frac{d^2\ln D_{\rm eff}}{dy^2}=w(1-w)(Q-Q_b+E_s)^2-\tau(1-\tau)E_s^2 .$$

At $T^*$ we have $w=1/2$, while $\tau(1-\tau)\le1/4$. The curvature is at least $\tfrac14\left[(Q-Q_b+E_s)^2-E_s^2\right]$, which is positive for $Q>Q_b$. The plot is convex there.

The slope on the boundary side needs care. While boundaries carry nearly all the flux but hold few of the atoms ($w\to1$, $\tau\to0$), it gives $Q_b-E_s$. Once they also hold nearly all the atoms ($\tau\to1$), it gives $Q_b$.

## Beside the whole result: phosphorus in columnar polysilicon

**Problem 6.** A model polysilicon film of thickness $H=$ 300 nm consists of columns with $d=$ 100 nm that run from face to face. A source holds the phosphorus concentration at the upper face constant, and the lower face is impermeable. The film starts free of phosphorus. The following parameters are assumed:

- boundary thickness $\delta=$ 0.5 nm;
- grain diffusion $D_0=$ 4 cm²/s and $Q=$ 3.7 eV;
- boundary diffusion $D_{b0}=$ 0.02 cm²/s and $Q_b=$ 2.9 eV;
- segregation $s_0=$ 1 and $E_s=$ 0.3 eV.

Find $T^*$, compare $D_{\rm eff}$ at 1100 K and 1400 K, and find the time at 1400 K after which the mean concentration lacks a fraction 0.1 of its final value. Check regime A.

**Solution.** *Geometry.* Problem 1 gives $g=$ 0.00997.

*Crossover.* Problem 5 gives $\Lambda=$ 1.99 × 10⁴. This exceeds 1, so a crossover exists, and $T^*=$ 1290 K. The formulas of Problems 2 and 5 then give, for this model film:

| Quantity | 1100 K | $T^*$ | 1400 K |
|---|---|---|---|
| $D$ (nm²/s) | 0.00447 | 1.40 | 19.2 |
| $D_b$ (nm²/s) | 0.103 | 9.34 | 72.7 |
| $s$ | 23.7 | 14.9 | 12.0 |
| $\tau$ | 0.193 | 0.130 | 0.108 |
| $D_{\rm eff}$ (nm²/s) | 0.0235 | 2.43 | 25.0 |
| boundary share $w$ | 0.847 | 0.500 | 0.315 |
| $Q_{\rm app}$ (eV) | 2.83 | 3.19 | 3.39 |

The boundaries carry most of the flux at 1100 K, although most phosphorus atoms sit in the grains. At 1400 K the grains carry most of it.

The bend shows in an extrapolation. A straight Arrhenius line drawn through the value at 1400 K with the local slope $Q_{\rm app}$ falls short of the model's $D_{\rm eff}$ at 1100 K by a factor of 1.99.

*Filling time.* The deficit from the final concentration vanishes at the upper face and has zero slope at the lower one. Expanded in $\sin[(2n+1)\pi x/2H]$, a deficit that starts uniform has the mean

$$\phi(t)=\sum_{n=0}^{\infty}\frac{8}{(2n+1)^2\pi^2}\exp\left[-\frac{(2n+1)^2\pi^2D_{\rm eff}t}{4H^2}\right]$$

relative to its initial value. Keeping the term $n=0$ and solving for the time gives

$$t=\frac{4H^2}{\pi^2D_{\rm eff}}\ln\frac{8}{\pi^2\phi}.$$

For $\phi=$ 0.1 at 1400 K this is 51.0 min. With grain diffusion alone, $D$ in place of $D_{\rm eff}$, it would be 66.4 min.

*Regime A.* The slowest profile has $k=\pi/2H$. Solving the cell equation of Problem 4 numerically for $\mu$ gives a decay rate below $D_{\rm eff}k^2$ by 0.053 % at 1400 K and by 2.3 % at 1100 K. The shortfall is larger at the lower temperature, where $D_b/D$ and $\tau$ are both larger. In the circular-cell model, the Hart–Mortlock diffusivity therefore describes the last stage of filling at both temperatures to within these margins.